**Vertical charged-defect transitions: supercell correction with frozen ions**

The program tests the correction $(k\alpha/L)[q\Delta q/\varepsilon_0+(\Delta q)^2/(2\varepsilon_\infty)]$, which is added to a supercell transition energy to reach the isolated defect. Here $q$ is the initial charge, $\Delta q$ its change, $L$ the cubic cell side, $\alpha$ the Madelung constant and $k$ the Coulomb constant times $e^2$; $\varepsilon_0$ and $\varepsilon_\infty$ are the static and electronic dielectric constants. It minimizes a polarization energy numerically for a periodic and for an isolated defect, and asserts that their differences agree with the derived vertical, emission and relaxation corrections, including the $L^{-3}$ terms for Gaussian charges. Further assertions cover the frozen ionic charge, the potential-alignment form, the $L^{-3}$ decay of the remainder and a strongly anisotropic crystal. The estimate of wavevector-dependent screening and the thermal variance of an oscillator are also tested. For a model gallium vacancy in β-Ga₂O₃ going from charge −3 to −2 in a 1.2 nm cell, the output gives −0.456 eV at point-charge order and −0.439 eV with finite charge widths. Using the static constant throughout would give −0.774 eV, and using the full final charge with electronic screening would give +0.499 eV. The material constants are rough typical values, and the device effects are estimates of size.

## Check in Python

```python
# RESULT UNDER TEST
# A defect of charge q, with ions relaxed at q, changes charge by dq while
# the ions stay fixed.  Isolated-minus-supercell transition energy:
#   k*alpha/L * ( q*dq/eps_static + dq**2/(2*eps_electronic) ) + O(L**-3)
# k: Coulomb constant times e^2 (eV nm); alpha: cubic Madelung constant;
# L: cubic cell side (nm); eps_static: electrons and ions respond;
# eps_electronic: electrons alone respond.  Charges are in units of e.
# The tests minimize a polarization energy numerically, in Gaussian form.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erf, erfc

PI = np.pi
K = sc.e / (4 * PI * sc.epsilon_0) * 1e9          # eV nm


def lattice_potential(eps, side, offset=(0.0, 0.0, 0.0), split=1.0):
    """Zero-mean potential of a lattice of unit charges with background.
    At zero offset the charge's own singular potential is removed."""
    eps = np.asarray(eps, float)
    offset = np.asarray(offset, float)
    at_charge = np.allclose(offset, 0)
    volume = side**3
    gamma = split * np.sqrt(PI * eps.mean()) / side
    axis = np.arange(-8, 9)
    n = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    nonzero = np.any(n != 0, axis=1)
    g = 2 * PI * n[nonzero] / side
    geg = (g**2 * eps).sum(1)
    recip = np.sum(4 * PI / volume / geg * np.exp(-geg / (4 * gamma**2))
                   * np.cos(g @ offset))
    points = (n[nonzero] if at_charge else n) * side + offset
    dist = np.sqrt((points**2 / eps).sum(1))
    root_det = np.sqrt(np.prod(eps))
    real = np.sum(erfc(gamma * dist) / dist) / root_det
    own = 2 * gamma / np.sqrt(PI) / root_det if at_charge else 0.0
    return recip + real - own - PI / (volume * gamma**2)


def polarize(direction, a_initial, a_final, eps_el, eps_st):
    """Minimize 2 pi (a + n.p)^2 + sum p_e^2/(2 chi_e) + p_i^2/(2 chi_i).
    a is charge amplitude / wavevector (or displacement field / 4 pi).
    Returns energies: initial relaxed, final with fixed ions, final relaxed;
    then total field amplitudes (initial, fixed-ion final), ionic charge."""
    eps_el = np.ones(3) * eps_el
    eps_st = np.ones(3) * eps_st
    cost_e = 4 * PI / (eps_el - 1)
    cost_i = 4 * PI / (eps_st - eps_el)
    both = np.concatenate([direction, direction], axis=1)
    h_both = (4 * PI * both[:, :, None] * both[:, None, :]
              + np.diag(np.concatenate([cost_e, cost_i])))
    h_el = (4 * PI * direction[:, :, None] * direction[:, None, :]
            + np.diag(cost_e))

    def energy(a, p_e, p_i):
        total = a + (direction * (p_e + p_i)).sum(1)
        value = (2 * PI * total**2 + 0.5 * (p_e**2 * cost_e).sum(1)
                 + 0.5 * (p_i**2 * cost_i).sum(1))
        return value, total

    def relax_all(a):
        rhs = -4 * PI * a[:, None] * both
        p = np.linalg.solve(h_both, rhs[:, :, None])[:, :, 0]
        return p[:, :3], p[:, 3:]

    p_e, p_i = relax_all(a_initial)
    e_initial, t_initial = energy(a_initial, p_e, p_i)
    ionic = (direction * p_i).sum(1)
    rhs = -4 * PI * (a_final + ionic)[:, None] * direction
    p_e_fast = np.linalg.solve(h_el, rhs[:, :, None])[:, :, 0]
    e_vertical, t_vertical = energy(a_final, p_e_fast, p_i)
    e_relaxed, _ = energy(a_final, *relax_all(a_final))
    return e_initial, e_vertical, e_relaxed, t_initial, t_vertical, ionic


def wavevectors(side, g_max):
    m = int(g_max * side / (2 * PI)) + 1
    axis = np.arange(-m, m + 1)
    n = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    g = 2 * PI * n / side
    length = np.sqrt((g**2).sum(1))
    keep = (length > 0) & (length <= g_max)
    return g[keep], length[keep]


# Example: rough typical values for a gallium vacancy in beta-Ga2O3
q, dq = -3, 1
eps_st, eps_el = 11.0, 3.6
L = 1.2
width_s, width_d = 0.11, 0.08      # Gaussian widths: initial, added charge
alpha = -lattice_potential(np.ones(3), 1.0)
assert abs(alpha + lattice_potential(np.ones(3), 1.0, split=1.2)) < 1e-10


def point_correction(charge, change, side):
    return K * alpha / side * (charge * change / eps_st
                               + change**2 / (2 * eps_el))


def supercell(side, reverse=False):
    g, length = wavevectors(side, np.sqrt(40) / width_d)
    start = q * np.exp(-0.5 * (width_s * length)**2)
    end = start + dq * np.exp(-0.5 * (width_d * length)**2)
    if reverse:
        start, end = end, start
    out = polarize(g / length[:, None], start / length, end / length,
                   eps_el, eps_st)
    energies = np.array([K / side**3 * e.sum() for e in out[:3]])
    return energies, out, g, length, start


def isolated(reverse=False):
    x, w = np.polynomial.legendre.leggauss(500)
    t = 0.5 * (x + 1)
    r = 0.2 * t / (1 - t)
    weight = 0.5 * w * 0.2 / (1 - t)**2 * 4 * PI * r**2

    def enclosed(s):
        return (erf(r / (np.sqrt(2) * s))
                - np.sqrt(2 / PI) * r / s * np.exp(-r**2 / (2 * s**2)))
    start = q * enclosed(width_s)
    end = start + dq * enclosed(width_d)
    if reverse:
        start, end = end, start
    direction = np.tile([1.0, 0.0, 0.0], (len(r), 1))
    out = polarize(direction, start / (4 * PI * r**2),
                   end / (4 * PI * r**2), eps_el, eps_st)
    return np.array([K * np.sum(weight * e) for e in out[:3]])


# Vertical, relaxation and emission corrections against direct minimization
cell, fields, g, g_len, start = supercell(L)
free = isolated()
missing = free - cell
V = L**3
lat_sd = alpha / L - 4 * PI * (width_s**2 + width_d**2) / (2 * V)
lat_dd = alpha / L - 4 * PI * width_d**2 / V
vertical_full = K * (q * dq * lat_sd / eps_st + dq**2 * lat_dd / (2 * eps_el))
relax_full = K * dq**2 * lat_dd / 2 * (1 / eps_el - 1 / eps_st)
assert abs(missing[1] - missing[0] - vertical_full) < 1e-6
assert abs(missing[1] - missing[2] - relax_full) < 1e-6
missing_em = isolated(True) - supercell(L, True)[0]
emission_full = K * (-(q * dq * lat_sd + dq**2 * lat_dd) / eps_st
                     + dq**2 * lat_dd / (2 * eps_el))
assert abs(missing_em[1] - missing_em[0] - emission_full) < 1e-6

# Frozen ionic charge
ionic_ratio = fields[5] * g_len / start
assert np.allclose(ionic_ratio, -(1 - eps_el / eps_st), atol=1e-9)
q_pol = q * ionic_ratio[0]
Q_i = q + q_pol
Q_f = Q_i + dq

# Alignment plateaus read at the cell corner, farthest from the defect
corner = np.ones(3) * L / 2
phase = np.cos(g @ corner)
point_corner = lattice_potential(np.ones(3), L, corner)
C_i = (K / V * np.sum(4 * PI * fields[3] / g_len * phase)
       - K * Q_i / eps_el * point_corner)
C_f = (K / V * np.sum(4 * PI * fields[4] / g_len * phase)
       - K * Q_f / eps_el * point_corner)
alignment = -(Q_f * C_f - Q_i * C_i)
image_part = K * alpha / (2 * L * eps_el) * (Q_f**2 - Q_i**2)
assert abs(image_part + alignment - (missing[1] - missing[0])) < 1e-6

# Approach to the isolated limit
sides = [1.2, 1.8, 2.4]
target = free[1] - free[0]
raw, residual = [], []
for side in sides:
    e = cell if side == L else supercell(side)[0]
    raw.append(e[1] - e[0])
    residual.append(target - raw[-1] - point_correction(q, dq, side))
assert abs(residual[0] / residual[2] - 8) < 1e-2

# Strong anisotropy: extrapolate Gaussian charges to point charges, side 1
tensor_el, tensor_st = np.array([2., 3., 5.]), np.array([5., 12., 8.])
ga, ga_len = wavevectors(1.0, 100.0)


def vertical_kernel(direction):
    ones = np.ones(len(direction))
    out = polarize(direction, q * ones, (q + dq) * ones, tensor_el, tensor_st)
    return out[1] - out[0]


kernel = vertical_kernel(ga / ga_len[:, None])
ct, wt = np.polynomial.legendre.leggauss(40)
az = 2 * PI * np.arange(40) / 40
st = np.sqrt(1 - ct**2)
sphere = np.stack([np.outer(st, np.cos(az)), np.outer(st, np.sin(az)),
                   np.outer(ct, np.ones(40))], axis=-1).reshape(-1, 3)
mean_kernel = np.sum(np.repeat(wt, 40) / 80 * vertical_kernel(sphere))
widths = np.array([0.05, 0.06, 0.07, 0.08])
differences = [mean_kernel / (4 * PI**1.5 * s)
               - np.sum(kernel * np.exp(-(s * ga_len)**2) / ga_len**2)
               for s in widths]
powers = np.vander((widths / 0.05)**2, 4, increasing=True)
aniso_direct = np.linalg.solve(powers, differences)[0]


def tensor_correction(el, stat, side):
    return -(q * dq * lattice_potential(stat, side)
             + dq**2 / 2 * lattice_potential(el, side))


aniso_formula = tensor_correction(tensor_el, tensor_st, 1.0)
assert abs(aniso_direct - aniso_formula) < 5e-4

# Sizes of neglected effects
main = point_correction(q, dq, L)
rough_el, rough_st = np.array([3.5, 3.7, 3.6]), np.array([10., 11., 12.])
aniso_shift = K * tensor_correction(rough_el, rough_st, L) - main
hole_offset = 0.19
v_offset = lattice_potential(np.ones(3), L, [hole_offset, 0, 0])
offset_shift = -K * q * dq / eps_st * (v_offset - 1 / hole_offset + alpha / L)

k_screen = 20.0                    # 1/nm, rough electronic screening scale


def extra_screening(k):
    x = 1 / (eps_el - 1) + (k / k_screen)**2
    return (x / (1 + x) - 1 / eps_el) * np.exp(-(width_d * k)**2)


integral = quad(extra_screening, 0, 100, epsabs=1e-12, limit=200)[0] / PI
lattice_sum = np.sum(2 * PI * extra_screening(g_len) / g_len**2) / V
dispersion_shift = K * dq**2 * (integral - lattice_sum)
curvature = ((eps_el - 1) / eps_el)**2 / k_screen**2
assert abs(dispersion_shift - K * dq**2 * 2 * PI * curvature / V) < 1e-6

T, doping_cm3 = 450.0, 1e16
kT = sc.k * T / sc.e
debye = np.sqrt(eps_st * kT / (4 * PI * K * doping_cm3 * 1e-21))
carrier_shift = -K * q * dq / (eps_st * debye)
field_MV_cm, mass = 2.0, 0.28
field = field_MV_cm * 0.1          # V/nm
field_shift = field * hole_offset
hbar2_2m = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18
tunnel_energy = (field**2 * hbar2_2m)**(1 / 3)

phonon = 0.05                      # eV, rough effective phonon energy
relaxation = free[1] - free[2]
coth = 1 / np.tanh(phonon / (2 * kT))
line_width = np.sqrt(relaxation * phonon * coth)
xg = np.linspace(-14, 14, 701)
h = xg[1] - xg[0]
ham = (np.diag(1 / h**2 + xg**2 / 2) - np.diag(np.ones(700) / (2 * h**2), 1)
       - np.diag(np.ones(700) / (2 * h**2), -1))
level, state = np.linalg.eigh(ham)
boltz = np.exp(-(level - level[0]) * phonon / kT)
x2 = np.sum(boltz * (xg**2 @ state**2)) / boltz.sum()
# grid error is of order h squared
assert abs(x2 - coth / 2) < 3e-3 * x2

# Alternative rules, for comparison
unit = K * alpha / (2 * L)
final = q + dq
all_static = unit * (final**2 - q**2) / eps_st
all_electronic = unit * (final**2 - q**2) / eps_el
mixed = unit * (final**2 / eps_el - q**2 / eps_st)
emission = point_correction(final, -dq, L)

print(f"Coulomb constant k = {K:.5f} eV nm")
print(f"cubic Madelung constant = {alpha:.6f}")
print(f"initial charge = {q} e, change = {dq:+d} e, cell side = {L} nm")
print(f"static constant = {eps_st}, electronic constant = {eps_el}")
print(f"Gaussian widths: initial {width_s} nm, added {width_d} nm")
print(f"k alpha / L = {K * alpha / L:.4f} eV")
print(f"cross term = {K * alpha / L * q * dq / eps_st:.4f} eV")
print(f"self term = {K * alpha / L * dq**2 / (2 * eps_el):.4f} eV")
print(f"vertical point-charge correction = {main:.4f} eV")
print(f"vertical correction with finite widths = {vertical_full:.4f} eV")
print(f"same, direct minimization = {missing[1] - missing[0]:.4f} eV")
print(f"frozen ionic charge = {q_pol:.4f} e")
print(f"effective charges Q_i = {Q_i:.4f} e, Q_f = {Q_f:.4f} e")
print(f"plateaus C_i = {C_i:.5f} eV, C_f = {C_f:.5f} eV (unit charge)")
print(f"alignment part = {alignment:.4f} eV")
print(f"rule static throughout = {all_static:.4f} eV")
print(f"rule electronic throughout = {all_electronic:.4f} eV")
print(f"rule static initial, electronic final = {mixed:.4f} eV")
print(f"emission point-charge correction = {emission:.4f} eV")
print(f"Stokes-shift correction = {main + emission:.4f} eV")
print(f"relaxation-energy correction = {(main + emission) / 2:.4f} eV")
print(f"isolated model vertical energy = {target:.4f} eV")
for side, value, rest in zip(sides, raw, residual):
    corrected = value + point_correction(q, dq, side)
    print(f"L = {side} nm: raw {value:.4f} eV, corrected {corrected:.4f} eV,"
          f" still missing {rest:.4f} eV")
print(f"strong anisotropy test, direct = {aniso_direct:.5f} k/L")
print(f"strong anisotropy test, formula = {aniso_formula:.5f} k/L")
print(f"rough static tensor diagonal = {rough_st.tolist()}")
print(f"rough electronic tensor diagonal = {rough_el.tolist()}")
print(f"anisotropy shift of correction = {aniso_shift:.5f} eV")
print(f"hole offset = {hole_offset} nm, shift = {offset_shift:.4f} eV")
print(f"electronic screening wavevector = {k_screen} 1/nm")
print(f"wavevector-dependent screening shift = {dispersion_shift:.4f} eV")
print(f"temperature = {T} K, doping = {doping_cm3:.1e} cm^-3")
print(f"Debye length = {debye:.2f} nm, shift = {carrier_shift:.4f} eV")
print(f"device field = {field_MV_cm} MV/cm, electron mass = {mass} m_e")
print(f"direct field shift, magnitude = {field_shift:.4f} eV")
print(f"tunnelling threshold smearing = {tunnel_energy:.4f} eV")
print(f"model relaxation energy = {relaxation:.4f} eV")
print(f"phonon energy = {phonon} eV")
print(f"thermal line standard deviation = {line_width:.4f} eV")
print("all assertions hold")
```

Printed output:

```
Coulomb constant k = 1.43996 eV nm
cubic Madelung constant = 2.837297
initial charge = -3 e, change = +1 e, cell side = 1.2 nm
static constant = 11.0, electronic constant = 3.6
Gaussian widths: initial 0.11 nm, added 0.08 nm
k alpha / L = 3.4047 eV
cross term = -0.9285 eV
self term = 0.4729 eV
vertical point-charge correction = -0.4557 eV
vertical correction with finite widths = -0.4386 eV
same, direct minimization = -0.4386 eV
frozen ionic charge = 2.0182 e
effective charges Q_i = -0.9818 e, Q_f = 0.0182 e
plateaus C_i = -0.01728 eV, C_f = -0.00797 eV (unit charge)
alignment part = 0.0171 eV
rule static throughout = -0.7738 eV
rule electronic throughout = -2.3644 eV
rule static initial, electronic final = 0.4987 eV
emission point-charge correction = 1.0919 eV
Stokes-shift correction = 0.6362 eV
relaxation-energy correction = 0.3181 eV
isolated model vertical energy = -0.8933 eV
L = 1.2 nm: raw -0.4547 eV, corrected -0.9104 eV, still missing 0.0171 eV
L = 1.8 nm: raw -0.5946 eV, corrected -0.8984 eV, still missing 0.0051 eV
L = 2.4 nm: raw -0.6676 eV, corrected -0.8954 eV, still missing 0.0021 eV
strong anisotropy test, direct = -0.60041 k/L
strong anisotropy test, formula = -0.60041 k/L
rough static tensor diagonal = [10.0, 11.0, 12.0]
rough electronic tensor diagonal = [3.5, 3.7, 3.6]
anisotropy shift of correction = -0.00057 eV
hole offset = 0.19 nm, shift = 0.0178 eV
electronic screening wavevector = 20.0 1/nm
wavevector-dependent screening shift = 0.0068 eV
temperature = 450.0 K, doping = 1.0e+16 cm^-3
Debye length = 48.55 nm, shift = 0.0081 eV
device field = 2.0 MV/cm, electron mass = 0.28 m_e
direct field shift, magnitude = 0.0380 eV
tunnelling threshold smearing = 0.1759 eV
model relaxation energy = 0.9488 eV
phonon energy = 0.05 eV
thermal line standard deviation = 0.2890 eV
all assertions hold
```
